**Two Coulomb-coupled traps: stationary law and covariance**

For electron numbers $n_1,n_2\in\{0,1\}$ and repulsion $U$, detailed balance gives $P_{00},P_{10},P_{01},P_{11}=(1,x_1,x_2,ux_1x_2)/Z$ and covariance $C=-(1-u)x_1x_2/Z^2$. Here $x_i=g_ie^{-(\varepsilon_i-\mu)/kT}$, $u=e^{-U/kT}$, $Z$ is the normalizing sum, $\varepsilon_i$ are the trap levels, $g_i$ the degeneracies and $\mu$ the Fermi level. The program solves the four-state master equation for random parameters and asserts agreement with these formulas, including the sign of $C$. It also asserts the bound $|C|\le\frac14\tanh(U/4kT)$ for sampled repulsions, the response relation for the example, and agreement with a stochastic time average. For rates without detailed balance and with no hopping between the traps, it asserts that the odds ratio lies between the two rate ratios. It also constructs a repulsive case with positive covariance, using assumed rate prefactors rather than ones computed for the stack. The electrostatics is compared with an image-charge series for a uniform slab and with a finite-volume solution for the layered stack. For the HfO$_2$ example the output shows $U=27.4$ meV and $C=-0.056$ at 300 K, followed by estimates of the neglected effects.

## Numerical check

```python
"""Two Coulomb-coupled traps in a gate stack: stationary law and covariance.

Result under test: with n1, n2 = 0 or 1 electrons, levels e1, e2 measured from
the Fermi level, repulsion U, degeneracy g of the filled state, and
x_i = g exp(-e_i/kT), u = exp(-U/kT), Z = 1 + x1 + x2 + u x1 x2,
detailed balance gives P00, P10, P01, P11 = (1, x1, x2, u x1 x2)/Z and
covariance C = -(1-u) x1 x2 / Z^2, which is negative for U > 0.
Energies are in meV in the trap model, in eV in the tunnelling barriers;
lengths are in nm. State order everywhere: 00, 10, 01, 11.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize
from scipy.special import expit, j0

STATES = [(0, 0), (1, 0), (0, 1), (1, 1)]
N1 = np.array([s[0] for s in STATES])
N2 = np.array([s[1] for s in STATES])
rng = np.random.default_rng(7)


def generator(capture, emission, hop_12=0.0, hop_21=0.0):
    """Matrix M of dP/dt = M P; capture[i][n] with n the other trap's filling."""
    m = np.zeros((4, 4))

    def add(start, end, rate):
        a, b = STATES.index(start), STATES.index(end)
        m[b, a] += rate
        m[a, a] -= rate

    for n in (0, 1):
        add((0, n), (1, n), capture[0][n])
        add((1, n), (0, n), emission[0][n])
        add((n, 0), (n, 1), capture[1][n])
        add((n, 1), (n, 0), emission[1][n])
    add((1, 0), (0, 1), hop_12)
    add((0, 1), (1, 0), hop_21)
    return m


def stationary(m):
    a = m.copy()
    a[-1] = 1.0
    return np.linalg.solve(a, np.array([0.0, 0.0, 0.0, 1.0]))


def covariance(p):
    return p @ (N1 * N2) - (p @ N1) * (p @ N2)


def reservoir_rates(levels, U, kT, gamma, g):
    """Rates from the Fermi occupation of the reservoir at the trap energy."""
    energy = np.array([[e, e + U] for e in levels])
    filled = expit(-energy / kT)
    return g * gamma * filled, gamma * expit(energy / kT)


def closed_form(levels, U, kT, g):
    x1, x2 = g * np.exp(-np.asarray(levels) / kT)
    u = np.exp(-U / kT)
    Z = 1 + x1 + x2 + u * x1 * x2
    return np.array([1, x1, x2, u * x1 * x2]) / Z, -(1 - u) * x1 * x2 / Z**2


# --- Stationary law and sign: master equation against closed form -----------
for trial in range(300):
    levels = rng.uniform(-3, 3, 2)
    U = rng.uniform(-3, 3)
    g = rng.choice([0.5, 1.0, 2.0])
    gamma = 10 ** rng.uniform(-1.5, 1.5, (2, 2))
    cap, emi = reservoir_rates(levels, U, 1.0, gamma, g)
    p_formula, c_formula = closed_form(levels, U, 1.0, g)
    p = stationary(generator(cap, emi))
    assert np.allclose(p, p_formula, atol=1e-10)
    assert abs(covariance(p) - c_formula) < 1e-10
    assert covariance(p) * U < 0
    # Direct hopping obeying detailed balance at a common Fermi level.
    h = 10 ** rng.uniform(-1, 1)
    back = h * np.exp(levels[1] - levels[0])
    p_hop = stationary(generator(cap, emi, h, back))
    assert np.allclose(p_hop, p_formula, atol=1e-10)
    # No interaction: no correlation, even if rates depend on the neighbour.
    cap, emi = reservoir_rates(levels, 0.0, 1.0, gamma, g)
    assert abs(covariance(stationary(generator(cap, emi)))) < 1e-10

# --- Each trap with its own Fermi level, common temperature -----------------
energies, fermi_levels = np.array([0.4, -0.3]), np.array([0.9, -0.8])
gam = np.array([[1.0, 2.5], [0.3, 0.7]])
cap, emi = reservoir_rates(energies - fermi_levels, 1.2, 1.0, gam, 2.0)
m_two = generator(cap, emi)
p_two = stationary(m_two)
edge_currents = m_two * p_two - (m_two * p_two).T
assert np.max(np.abs(edge_currents)) < 1e-12

# --- No detailed balance, no hopping: odds ratio between the two rate ratios -
for trial in range(500):
    emi = 10 ** rng.uniform(-1.5, 1.5, (2, 2))
    r0 = 10 ** rng.uniform(-1, 1, 2)
    drop = rng.uniform(0.05, 0.95, 2)
    cap = emi * np.column_stack([r0, r0 * drop])
    p = stationary(generator(cap, emi))
    odds = p[3] * p[0] / (p[1] * p[2])
    assert drop.min() - 1e-9 <= odds <= drop.max() + 1e-9
    assert covariance(p) < 0

# --- Counterexample: repulsion, two reservoirs per trap, positive covariance -
gamma_channel = np.array([[1.0, 3.0], [1.0, 3.0]])
gamma_gate = np.ones((2, 2))
c_a, e_a = reservoir_rates([-10.0, -10.0], 1.0, 1.0, gamma_channel, 1.0)
c_b, e_b = reservoir_rates([10.0, 10.0], 1.0, 1.0, gamma_gate, 1.0)
cov_counter = covariance(stationary(generator(c_a + c_b, e_a + e_b)))
assert cov_counter > 0

# --- Sharp bound: numerical search over both levels -------------------------
for U in (0.5, 1.5, 4.0):
    def cov_of_levels(v, U=U):
        w = np.exp(-(v[0] * N1 + v[1] * N2 + U * N1 * N2))
        return covariance(w / w.sum())
    best = minimize(cov_of_levels, [0.3, -0.6], method="Nelder-Mead",
                    options={"xatol": 1e-7, "fatol": 1e-13, "maxiter": 2000})
    assert abs(best.fun + np.tanh(U / 4) / 4) < 1e-8
    assert np.allclose(best.x, -U / 2, atol=1e-3)

# --- Gate stack: rough typical layers, round trap positions and levels ------
t_il, t_hk = 0.8, 4.0
eps_il, eps_hk, eps_si = 3.9, 20.0, 11.7
z1, z2, lateral = 1.1, 1.5, 2.0
L = t_il + t_hk
distance = np.hypot(lateral, z2 - z1)
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # eV nm


def lower_solution(k, z, e_il, e_hk, metal_channel):
    """Solution in the high-k layer that obeys the condition at the channel."""
    a, b = (1.0, 0.0) if metal_channel else (eps_si / e_il, 1.0)
    s, c = np.sinh(k * t_il), np.cosh(k * t_il)
    value, slope = a * s + b * c, a * c + b * s
    return (value * np.cosh(k * (z - t_il))
            + e_il / e_hk * slope * np.sinh(k * (z - t_il)))


def kernel(k, e_il, e_hk, metal):
    return (lower_solution(k, z1, e_il, e_hk, metal) * np.sinh(k * (L - z2))
            / lower_solution(k, L, e_il, e_hk, metal))


def repulsion(e_il, e_hk, metal):
    """Screened interaction in eV of two electrons at the trap positions."""
    val = quad(lambda k: j0(k * lateral) * kernel(k, e_il, e_hk, metal),
               1e-9, 80.0, limit=500, epsabs=1e-11, epsrel=1e-9)[0]
    return 2 * coulomb / e_hk * val


# Uniform slab between metal planes: compare with the image-charge series.
n = np.arange(-3000, 3001)
images = (1 / np.hypot(lateral, z2 - z1 - 2 * n * L)
          - 1 / np.hypot(lateral, z2 + z1 - 2 * n * L)).sum()
assert abs(repulsion(eps_hk, eps_hk, True) / (coulomb / eps_hk * images) - 1) < 1e-5

# Layered stack: compare each Fourier kernel with a finite-volume solution.
h = 0.01
cells = int(round(L / h))
eps_cell = np.where((np.arange(cells) + 0.5) * h < t_il, eps_il, eps_hk)
for metal in (True, False):
    for k in (0.4, 1.5):
        A = np.zeros((cells, cells))
        for j in range(cells):
            right = eps_cell[j]
            left = eps_cell[j - 1] if j > 0 else 0.0
            A[j, j] = (right + left) / h + k**2 * h * (right + left) / 2
            if j + 1 < cells:
                A[j, j + 1] = -right / h
            if j > 0:
                A[j, j - 1] = -left / h
        A[0, 0] += 1e12 if metal else eps_si * k
        source = np.zeros(cells)
        source[int(round(z2 / h))] = 1.0
        numeric = np.linalg.solve(A, source)[int(round(z1 / h))]
        analytic = kernel(k, eps_il, eps_hk, metal) / (eps_hk * k)
        assert abs(numeric / analytic - 1) < 1e-3

U_ex = 1e3 * repulsion(eps_il, eps_hk, True)
U_bare_si = 1e3 * repulsion(eps_il, eps_hk, False)
U_bulk = 1e3 * coulomb / (eps_hk * distance)

# --- Tunnelling (WKB) at the channel Fermi level ----------------------------
barrier_il, barrier_hk = 3.1, 1.5                        # eV
mass_il, mass_hk = 0.42, 0.20                            # electron masses
field_hk = 0.05                                          # V/nm
field_il = field_hk * eps_hk / eps_il
wave = np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9       # 1/(nm sqrt(eV))


def barrier(z):
    if z < t_il:
        return barrier_il - field_il * z
    return barrier_hk - field_il * t_il - field_hk * (z - t_il)


def decay(z):
    return wave * np.sqrt((mass_il if z < t_il else mass_hk) * barrier(z))


def exponent(a, b):
    cuts = [a] + ([t_il] if a < t_il < b else []) + [b]
    return 2 * sum(quad(decay, p, q)[0] for p, q in zip(cuts[:-1], cuts[1:]))


to_channel = np.array([exponent(0, z) for z in (z1, z2)])
to_gate = np.array([exponent(z, L) for z in (z1, z2)])
gate_ratio = np.exp(to_channel - to_gate)
relative_rate = np.exp(to_channel[0] - to_channel)       # trap 1 set to one

# --- Example occupancies ----------------------------------------------------
T = 300.0
kT = 1e3 * sc.k * T / sc.e
g_ex = 2.0
levels = np.array([-10.0, 15.0])
gamma = np.column_stack([relative_rate, relative_rate])
cap, emi = reservoir_rates(levels, U_ex, kT, gamma, g_ex)
M = generator(cap, emi)
P = stationary(M)
P_formula, C_formula = closed_form(levels, U_ex, kT, g_ex)
C = covariance(P)
assert np.allclose(P, P_formula, atol=1e-10) and abs(C - C_formula) < 1e-10
f1, f2 = P @ N1, P @ N2
x1, x2 = g_ex * np.exp(-levels / kT)
u = np.exp(-U_ex / kT)
Z = 1 + x1 + x2 + u * x1 * x2
assert abs(f1 - x1 * (1 + u * x2) / Z) < 1e-10
given_full, given_empty = P[3] / (P[2] + P[3]), P[1] / (P[0] + P[1])
assert abs(C - (given_full - given_empty) * f2 * (1 - f2)) < 1e-12
bound = np.tanh(U_ex / (4 * kT)) / 4
assert abs(C) <= bound
correlation = C / np.sqrt(f1 * (1 - f1) * f2 * (1 - f2))

# Response of trap 1 to the level of trap 2, by central difference.
step = 0.01
shifted = []
for s in (step, -step):
    rates = reservoir_rates(levels + np.array([0, s]), U_ex, kT, gamma, g_ex)
    shifted.append(stationary(generator(*rates)) @ N1)
response = (shifted[0] - shifted[1]) / (2 * step)
assert abs(C + kT * response) < 1e-6

# Stochastic trajectory: time average of the occupations.
jumps = 400_000
waits, picks = rng.exponential(size=jumps).tolist(), rng.random(jumps).tolist()
exit_rate = (-np.diag(M)).tolist()
targets = []
for s in range(4):
    ends = [e for e in range(4) if e != s and M[e, s] > 0]
    targets.append((ends[0], ends[1], M[ends[0], s] / exit_rate[s]))
time_in, state = [0.0] * 4, 0
for wait, pick in zip(waits, picks):
    time_in[state] += wait / exit_rate[state]
    first, second, chance = targets[state]
    state = first if pick < chance else second
C_time = covariance(np.array(time_in) / sum(time_in))
assert abs(C_time - C) < 0.008        # several statistical standard errors
assert C_time < 0

# --- Threshold-voltage noise, charge-sheet picture --------------------------
width, length = 50.0, 20.0
steps_mV = (1e3 * sc.e * (L - np.array([z1, z2])) * 1e-9
            / (sc.epsilon_0 * eps_hk * width * length * 1e-18))
shift = steps_mV[0] * N1 + steps_mV[1] * N2
mean_shift = P @ shift
sd_shift = np.sqrt(P @ shift**2 - mean_shift**2)
sd_independent = np.sqrt(steps_mV[0]**2 * f1 * (1 - f1)
                         + steps_mV[1]**2 * f2 * (1 - f2))
assert sd_shift < sd_independent

# --- Effects left out of the model, sized for the same numbers --------------
C_bare_si = closed_form(levels, U_bare_si, kT, g_ex)[1]
emi_leak = emi + gamma * gate_ratio[:, None]
P_leak = stationary(generator(cap, emi_leak))
C_leak = covariance(P_leak)

z_mid = (z1 + z2) / 2
transfer = 1e3 * barrier(z_mid) * np.exp(-decay(z_mid) * distance)
block = expm(-np.array([[levels[0], transfer], [transfer, levels[1]]]) / kT)
w = np.array([1, g_ex * block[0, 0], g_ex * block[1, 1],
              g_ex**2 * np.exp(-(levels.sum() + U_ex) / kT)])
C_coherent = covariance(w / w.sum())

radius = 0.3
U_site = 1e3 * coulomb / (eps_hk * radius)
count = np.arange(3)
spin = np.array([1.0, 2.0, 1.0])
a, b = np.meshgrid(count, count, indexing="ij")
energy = (levels[0] * a + levels[1] * b + U_ex * a * b
          + U_site * ((a == 2).astype(float) + (b == 2)))
w3 = spin[a] * spin[b] * np.exp(-energy / kT)
w3 /= w3.sum()
C_double = (w3 * a * b).sum() - (w3 * a).sum() * (w3 * b).sum()
p_double = w3[(a == 2) | (b == 2)].sum()

T_hot = 398.0
kT_hot = 1e3 * sc.k * T_hot / sc.e
P_hot, C_hot = closed_form(levels, U_ex, kT_hot, g_ex)

# --- Output -----------------------------------------------------------------
print(f"SiO2 / HfO2 thickness: {t_il:.1f} / {t_hk:.1f} nm")
print(f"permittivity SiO2 / HfO2 / Si: {eps_il} / {eps_hk} / {eps_si}")
print(f"trap depths from channel: {z1:.1f}, {z2:.1f} nm")
print(f"lateral / total separation: {lateral:.1f} / {distance:.3f} nm")
print(f"trap levels minus Fermi level: {levels[0]:.0f}, {levels[1]:.0f} meV")
print(f"degeneracy of filled trap: {g_ex:.0f}")
print(f"temperature: {T:.0f} K, kT = {kT:.3f} meV")
print(f"U in unbounded HfO2: {U_bulk:.2f} meV")
print(f"U in the stack, metallic channel: {U_ex:.2f} meV")
print(f"x1, x2, u, Z: {x1:.4f}, {x2:.4f}, {u:.4f}, {Z:.4f}")
print("P00, P10, P01, P11: " + ", ".join(f"{p:.4f}" for p in P))
print(f"mean occupancies of traps 1, 2: {f1:.4f}, {f2:.4f}")
print(f"trap 1 filled, given trap 2 empty: {given_empty:.4f}")
print(f"trap 1 filled, given trap 2 full: {given_full:.4f}")
print(f"covariance: {C:.5f}")
print(f"correlation coefficient: {correlation:.4f}")
print(f"largest possible |covariance| at this U, T: {bound:.5f}")
print(f"covariance from stochastic time average: {C_time:.4f}")
print(f"d<n1>/d(level 2): {1e3 * response:.3f} per eV")
for move in (-100, -50, 0, 50, 100):
    c_move = closed_form(levels - move, U_ex, kT, g_ex)[1]
    print(f"covariance, Fermi level moved {move:+d} meV: {c_move:.5f}")
print(f"gate width x length: {width:.0f} x {length:.0f} nm")
print(f"threshold step of traps 1, 2: {steps_mV[0]:.3f}, {steps_mV[1]:.3f} mV")
print(f"mean threshold shift: {mean_shift:.3f} mV")
print(f"threshold standard deviation: {sd_shift:.3f} mV")
print(f"same occupancies, zero covariance: {sd_independent:.3f} mV")
print(f"U, silicon without free carriers: {U_bare_si:.2f} meV")
print(f"covariance with that U: {C_bare_si:.5f}")
print(f"barriers SiO2 / HfO2: {barrier_il} / {barrier_hk} eV")
print(f"tunnel masses SiO2 / HfO2: {mass_il} / {mass_hk} electron masses")
print(f"field SiO2 / HfO2: {10*field_il:.2f} / {10*field_hk:.2f} MV/cm")
print(f"channel exchange rate, trap 2 / trap 1: {relative_rate[1]:.4f}")
print(f"gate/channel rate, traps 1, 2: {gate_ratio[0]:.2e}, {gate_ratio[1]:.2e}")
print(f"covariance with loss to gate: {C_leak:.5f}")
print(f"inter-trap tunnel element: {transfer:.2f} meV")
print(f"covariance with coherent tunnelling: {C_coherent:.5f}")
print(f"on-site repulsion for radius {radius} nm: {U_site:.0f} meV")
print(f"probability of a doubly filled trap, no inter-trap tunnelling: {p_double:.2e}")
print(f"covariance with double filling allowed: {C_double:.5f}")
print(f"covariance at {T_hot:.0f} K: {C_hot:.5f}")
print(f"mean occupancies at {T_hot:.0f} K: {P_hot @ N1:.4f}, {P_hot @ N2:.4f}")
print(f"counterexample, two reservoirs, U = kT: covariance {cov_counter:+.4f}")
print("success")
```

Printed output:

```
SiO2 / HfO2 thickness: 0.8 / 4.0 nm
permittivity SiO2 / HfO2 / Si: 3.9 / 20.0 / 11.7
trap depths from channel: 1.1, 1.5 nm
lateral / total separation: 2.0 / 2.040 nm
trap levels minus Fermi level: -10, 15 meV
degeneracy of filled trap: 2
temperature: 300 K, kT = 25.852 meV
U in unbounded HfO2: 35.30 meV
U in the stack, metallic channel: 27.43 meV
x1, x2, u, Z: 2.9446, 1.1195, 0.3461, 6.2051
P00, P10, P01, P11: 0.1612, 0.4745, 0.1804, 0.1839
mean occupancies of traps 1, 2: 0.6584, 0.3643
trap 1 filled, given trap 2 empty: 0.7465
trap 1 filled, given trap 2 full: 0.5047
covariance: -0.05599
correlation coefficient: -0.2453
largest possible |covariance| at this U, T: 0.06480
covariance from stochastic time average: -0.0553
d<n1>/d(level 2): 2.166 per eV
covariance, Fermi level moved -100 meV: -0.00080
covariance, Fermi level moved -50 meV: -0.01735
covariance, Fermi level moved +0 meV: -0.05599
covariance, Fermi level moved +50 meV: -0.01472
covariance, Fermi level moved +100 meV: -0.00063
gate width x length: 50 x 20 nm
threshold step of traps 1, 2: 3.348, 2.986 mV
mean threshold shift: 3.292 mV
threshold standard deviation: 1.862 mV
same occupancies, zero covariance: 2.141 mV
U, silicon without free carriers: 34.26 meV
covariance with that U: -0.06861
barriers SiO2 / HfO2: 3.1 / 1.5 eV
tunnel masses SiO2 / HfO2: 0.42 / 0.2 electron masses
field SiO2 / HfO2: 2.56 / 0.50 MV/cm
channel exchange rate, trap 2 / trap 1: 0.1268
gate/channel rate, traps 1, 2: 4.47e-04, 2.78e-02
covariance with loss to gate: -0.05535
inter-trap tunnel element: 6.56 meV
covariance with coherent tunnelling: -0.05969
on-site repulsion for radius 0.3 nm: 240 meV
probability of a doubly filled trap, no inter-trap tunnelling: 4.32e-05
covariance with double filling allowed: -0.05600
covariance at 398 K: -0.04474
mean occupancies at 398 K: 0.6487, 0.4362
counterexample, two reservoirs, U = kT: covariance +0.0555
success
```
